# Splitting a fixed equivalent oxide thickness between SiO2 and HfO2: a program that tests the result

```python
"""
Result under test: for an SiO2/HfO2 stack of fixed equivalent oxide thickness
(EOT) at zero bias, the WKB action of one tunnelling channel is
    S(t_si) = 2*r*K_HF*EOT + 2*(K_SI - r*K_HF)*t_si,   r = EPS_HF/EPS_SI,
linear in the SiO2 thickness t_si, so the least transmission exp(-S) lies at an
endpoint.  K_SI, K_HF are decay constants (1/nm).  Barriers (eV) are measured
from the Fermi level, masses are in free-electron masses, lengths in nm.
The program also tests where the endpoint rule fails: large bias, and thermal
current over the HfO2 barrier in thick stacks.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import digamma

# 2 m_e / hbar^2 in 1/(eV nm^2)
C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18

# Rough typical parameters of a high-permittivity gate stack
EPS_SI, EPS_HF = 3.9, 20.0
PHI_SI, PHI_HF = 3.1, 1.5
M_SI, M_HF = 0.50, 0.15
EOT = 1.0
T_MIN = 0.4              # thinnest practical interlayer
E_FERMI = 0.1            # Fermi level above the electrode band edge
M_NORMAL, M_TRANS = 0.92, 0.19   # silicon valley masses
VALLEYS = 2
OPT_SI, OPT_HF = 2.1, 4.0        # optical permittivities for image force
V_USE = 0.7              # operating bias, taken wholly across the oxides, V
V_SMALL = 0.01           # a negligible bias, V

r = EPS_HF / EPS_SI
K_SI = np.sqrt(C * M_SI * PHI_SI)
K_HF = np.sqrt(C * M_HF * PHI_HF)
SLOPE = 2 * (K_SI - r * K_HF)


def action_formula(t_si):
    return 2 * r * K_HF * EOT + SLOPE * t_si


# --- Action from its definition, HfO2 thickness from the capacitance ---
cap_target = sc.epsilon_0 * EPS_SI / (EOT * 1e-9)


def hf_from_capacitance(t_si):
    def mismatch(t_hf):
        c_si = sc.epsilon_0 * EPS_SI / (t_si * 1e-9)
        c_hf = sc.epsilon_0 * EPS_HF / (t_hf * 1e-9)
        return 1 / (1 / c_si + 1 / c_hf) / cap_target - 1
    return brentq(mismatch, 1e-6, 50.0, xtol=1e-13)


for t_si in (0.1, 0.4, 0.65, 0.9):
    t_hf = hf_from_capacitance(t_si)

    def decay(x):
        if x < t_si:
            return np.sqrt(C * M_SI * PHI_SI)
        return np.sqrt(C * M_HF * PHI_HF)
    integral = quad(decay, 0, t_si + t_hf, points=[t_si])[0]
    assert abs(2 * integral - action_formula(t_si)) < 1e-7


# --- Full transmission: psi and psi'/m continuous at each interface ---
def layer_matrix(mass, barrier, thickness):
    kap = np.sqrt(C * mass * barrier)
    w = kap / mass
    ch, sh = np.cosh(kap * thickness), np.sinh(kap * thickness)
    return np.array([[ch, sh / w], [w * sh, ch]])


def log_transmission(t_si, eot, phi_hf=PHI_HF):
    m = (layer_matrix(M_HF, phi_hf, r * (eot - t_si))
         @ layer_matrix(M_SI, PHI_SI, t_si))
    v = np.sqrt(C * M_NORMAL * E_FERMI) / M_NORMAL
    denom = (m[0, 0] + m[1, 1])**2 + (m[1, 0] / v - m[0, 1] * v)**2
    return np.log(4 / denom)


# Thick layers: multiple reflections vanish and the slope must be -SLOPE
full_slope = log_transmission(2.0, 3.0) - log_transmission(1.0, 3.0)
assert abs(full_slope + SLOPE) < 1e-3
grid = np.linspace(0, EOT, 201)
full = np.array([log_transmission(t, EOT) for t in grid])
assert SLOPE < 0 and np.argmin(full) == 0 and np.all(np.diff(full) > 0)
# A low HfO2 barrier reverses the order of the products: other endpoint wins
PHI_LOW = 0.1
assert r * np.sqrt(C * M_HF * PHI_LOW) < K_SI
full_low = [log_transmission(t, EOT, PHI_LOW) for t in grid]
assert np.argmin(full_low) == len(grid) - 1

# Critical HfO2 mass, found numerically and from the closed form
mass_crit = M_SI * PHI_SI / (r**2 * PHI_HF)
mass_root = brentq(lambda m: EPS_HF * np.sqrt(C * m * PHI_HF)
                   - EPS_SI * K_SI, 1e-4, 1.0)
assert abs(mass_crit - mass_root) < 1e-9

# --- Finite bias: fields from continuity of displacement ---
nodes, weights = np.polynomial.legendre.leggauss(60)


def action_bias(t_si, bias, si_first):
    t_hf = r * (EOT - t_si)
    layers = [(t_si, EPS_SI, M_SI, PHI_SI), (t_hf, EPS_HF, M_HF, PHI_HF)]
    if not si_first:
        layers.reverse()
    disp = bias / (t_si / EPS_SI + t_hf / EPS_HF)
    drop, total = 0.0, 0.0
    for thick, eps, mass, phi in layers:
        x = thick * (nodes + 1) / 2
        height = np.maximum(phi - drop - disp / eps * x, 0)
        total += thick / 2 * np.sum(weights * np.sqrt(C * mass * height))
        drop += disp / eps * thick
    return 2 * total


def chord_deviation(bias, si_first):
    s = np.array([action_bias(t, bias, si_first) for t in grid])
    return np.max(np.abs(s - (s[0] + (s[-1] - s[0]) * grid / EOT)))


dev_formula = V_SMALL * EOT / 8 * abs(r * K_HF / PHI_HF - K_SI / PHI_SI)
dev_small = chord_deviation(V_SMALL, True)
for side in (True, False):
    assert abs(chord_deviation(V_SMALL, side) / dev_formula - 1) < 0.03

# Energy above which the preferred endpoint reverses, and its role under bias
e_star = ((r**2 * M_HF * PHI_HF - M_SI * PHI_SI) / (r**2 * M_HF - M_SI))
fine = np.linspace(0, EOT, 2001)
V_HIGH = 1.4
below = [action_bias(t, 0.95 * e_star, False) for t in fine]
above = [action_bias(t, V_HIGH, False) for t in fine]
forward = [action_bias(t, V_HIGH, True) for t in fine]
t_interior = fine[np.argmax(above)]
t_predicted = EOT * (1 - e_star / V_HIGH)
assert np.argmax(below) == 0
assert 0 < t_interior < EOT and abs(t_interior - t_predicted) < 2e-3
assert np.argmax(forward) in (0, len(fine) - 1)
assert 0 < np.argmin(forward) < len(fine) - 1
for side in (True, False):
    use = [action_bias(t, V_USE, side) for t in grid]
    assert np.argmax(use) == 0

# --- Thermal sum over energy and transverse momentum, WKB transmission ---
energy = np.linspace(-E_FERMI, 3.0, 3101)
gx, gw = np.polynomial.legendre.leggauss(16)
ksq_max = C * M_TRANS * (energy + E_FERMI)
ksq = ksq_max[:, None] * (gx + 1) / 2
k_weight = ksq_max[:, None] * gw / 2 / (4 * np.pi)


def decay_table(mass, phi):
    return np.sqrt(np.maximum(C * mass * (phi - energy[:, None]) + ksq, 0))


TAB_SI, TAB_HF = decay_table(M_SI, PHI_SI), decay_table(M_HF, PHI_HF)


def conductance(t_si, eot, temp):
    """Zero-bias conductance per area, S/cm^2."""
    kt = sc.k * temp / sc.e
    window = 1 / (4 * kt * np.cosh(energy / (2 * kt))**2)
    act = 2 * (TAB_SI * t_si + TAB_HF * r * (eot - t_si))
    channels = np.sum(np.exp(-act) * k_weight, axis=1)
    quantum = 2 * VALLEYS * sc.e**2 / sc.h
    return quantum * trapezoid(window * channels, energy) * 1e14


coarse = np.linspace(0, EOT, 41)
g_of = {}
for temp in (300, 400):
    g = np.array([conductance(t, EOT, temp) for t in coarse])
    assert np.argmin(g) == 0 and np.all(np.diff(g, 2) > 0)
    g_of[temp] = [conductance(t, EOT, temp) for t in (0, T_MIN, EOT)]

# Thick stack, here at 400 K: current over the HfO2 barrier gives an interior
# minimum; heat moves it to thicker SiO2
EOT_THICK = 2.5
thick_grid = np.linspace(0, EOT_THICK, 101)
g_thick = np.array([conductance(t, EOT_THICK, 400) for t in thick_grid])
i_min = np.argmin(g_thick)
assert 0 < i_min < len(thick_grid) - 1


# --- Image force between ideal metal planes, single-layer endpoints ---
def image_bracket(s):
    return digamma(s) + digamma(1 - s) + 2 * np.euler_gamma


n = np.arange(1, 100001)
series = 1 / (2 * 0.3) + np.sum(n / (n**2 - 0.3**2) - 1 / n)
assert abs(-2 * series - image_bracket(0.3)) < 1e-8


def action_image(thick, mass, phi, eps_opt):
    s = (np.arange(20000) + 0.5) / 20000
    unit = sc.e / (16 * np.pi * sc.epsilon_0) * 1e9
    height = phi + unit / (eps_opt * thick) * image_bracket(s)
    return 2 * thick * np.mean(np.sqrt(C * mass * np.maximum(height, 0)))


img_hf = action_image(r * EOT, M_HF, PHI_HF, OPT_HF)
img_si = action_image(EOT, M_SI, PHI_SI, OPT_SI)
assert img_hf > img_si

s0, s4, s1 = (action_formula(t) for t in (0, T_MIN, EOT))
print(f"EOT = {EOT:.1f} nm; thinnest interlayer = {T_MIN:.1f} nm")
print(f"permittivity SiO2, HfO2 = {EPS_SI}, {EPS_HF}; ratio r = {r:.3f}")
print(f"barrier SiO2, HfO2 = {PHI_SI}, {PHI_HF} eV")
print(f"mass SiO2, HfO2 = {M_SI}, {M_HF} m_e")
print(f"electrode: Fermi level {E_FERMI} eV above band edge")
print(f"electrode masses normal, transverse = {M_NORMAL}, {M_TRANS} m_e")
print(f"2 m_e/hbar^2 = {C:.4f} 1/(eV nm^2)")
print(f"stack capacitance = {cap_target*100:.3f} uF/cm^2")
print(f"decay constant SiO2 = {K_SI:.3f} 1/nm")
print(f"decay constant HfO2 = {K_HF:.3f} 1/nm")
print(f"r times HfO2 decay constant = {r*K_HF:.3f} 1/nm")
print(f"slope dS/dt_SiO2 = {SLOPE:.3f} 1/nm")
for t, s in ((0, s0), (T_MIN, s4), (EOT, s1)):
    print(f"t_SiO2 {t:.1f} nm: t_HfO2 {r*(EOT-t):.3f} nm, S = {s:.3f}, "
          f"exp(-S) = {np.exp(-s):.2e}")
print(f"WKB leakage ratio, 1.0 nm to 0 nm SiO2 = {np.exp(s0-s1):.2e}")
print(f"WKB leakage ratio, 0.4 nm to 0 nm SiO2 = {np.exp(s0-s4):.1f}")
print(f"WKB leakage ratio, 1.0 nm to 0.4 nm SiO2 = {np.exp(s4-s1):.1f}")
print(f"critical HfO2 mass = {mass_crit:.4f} m_e")
print(f"full ln T slope, thick layers = {full_slope:.4f} 1/nm")
for t in (0, T_MIN, EOT):
    print(f"full ln T at t_SiO2 {t:.1f} nm = {log_transmission(t, EOT):.3f}")
print(f"low-barrier test, HfO2 barrier = {PHI_LOW} eV: "
      f"best t_SiO2 = {grid[np.argmin(full_low)]:.1f} nm")
print(f"reversal energy E* = {e_star:.3f} eV")
print(f"chord deviation of S at {V_SMALL} V: computed {dev_small:.5f}, "
      f"formula {dev_formula:.5f}")
for side, name in ((True, "SiO2"), (False, "HfO2")):
    vals = [action_bias(t, V_USE, side) for t in (0, T_MIN, EOT)]
    print(f"S at {V_USE} V, {name} first, t_SiO2 0/0.4/1.0 nm = "
          + ", ".join(f"{x:.3f}" for x in vals))
    print(f"  chord deviation = {chord_deviation(V_USE, side):.3f}")
print(f"field at {V_USE} V: SiO2 {10*V_USE/EOT:.2f}, "
      f"HfO2 {10*V_USE/(r*EOT):.2f} MV/cm")
print(f"SiO2 field when qV = E*: {10*e_star/EOT:.1f} MV/cm")
print(f"WKB best t_SiO2 at {V_HIGH} V, HfO2 first: search {t_interior:.4f}, "
      f"formula {t_predicted:.4f} nm")
for temp in (300, 400):
    g = g_of[temp]
    print(f"WKB G/area at {temp} K, t_SiO2 0/0.4/1.0 nm = "
          + ", ".join(f"{x:.2e}" for x in g) + " S/cm^2")
    print(f"  ln[G(1.0 nm)/G(0)] = {np.log(g[2]/g[0]):.3f}")
print(f"EOT {EOT_THICK} nm, 400 K: least WKB G at t_SiO2 = "
      f"{thick_grid[i_min]:.3f} nm")
print(f"  G there = {g_thick[i_min]:.1e}, at 0 nm = {g_thick[0]:.1e}, "
      f"at 2.5 nm = {g_thick[-1]:.1e} S/cm^2")
print(f"optical permittivity SiO2, HfO2 = {OPT_SI}, {OPT_HF}")
print(f"S with image force: HfO2 only {img_hf:.3f}, SiO2 only {img_si:.3f}")
print(f"trap-path weight equal to direct, 0.4 nm = {np.exp(-s4/2):.1e}")
print("all good")
```

Running it gives:

```
EOT = 1.0 nm; thinnest interlayer = 0.4 nm
permittivity SiO2, HfO2 = 3.9, 20.0; ratio r = 5.128
barrier SiO2, HfO2 = 3.1, 1.5 eV
mass SiO2, HfO2 = 0.5, 0.15 m_e
electrode: Fermi level 0.1 eV above band edge
electrode masses normal, transverse = 0.92, 0.19 m_e
2 m_e/hbar^2 = 26.2468 1/(eV nm^2)
stack capacitance = 3.453 uF/cm^2
decay constant SiO2 = 6.378 1/nm
decay constant HfO2 = 2.430 1/nm
r times HfO2 decay constant = 12.462 1/nm
slope dS/dt_SiO2 = -12.168 1/nm
t_SiO2 0.0 nm: t_HfO2 5.128 nm, S = 24.924, exp(-S) = 1.50e-11
t_SiO2 0.4 nm: t_HfO2 3.077 nm, S = 20.057, exp(-S) = 1.95e-09
t_SiO2 1.0 nm: t_HfO2 0.000 nm, S = 12.757, exp(-S) = 2.88e-06
WKB leakage ratio, 1.0 nm to 0 nm SiO2 = 1.92e+05
WKB leakage ratio, 0.4 nm to 0 nm SiO2 = 129.9
WKB leakage ratio, 1.0 nm to 0.4 nm SiO2 = 1481.3
critical HfO2 mass = 0.0393 m_e
full ln T slope, thick layers = 12.1678 1/nm
full ln T at t_SiO2 0.0 nm = -26.695
full ln T at t_SiO2 0.4 nm = -21.611
full ln T at t_SiO2 1.0 nm = -14.063
low-barrier test, HfO2 barrier = 0.1 eV: best t_SiO2 = 1.0 nm
reversal energy E* = 1.268 eV
chord deviation of S at 0.01 V: computed 0.00783, formula 0.00781
S at 0.7 V, SiO2 first, t_SiO2 0/0.4/1.0 nm = 21.738, 17.235, 12.007
  chord deviation = 0.644
S at 0.7 V, HfO2 first, t_SiO2 0/0.4/1.0 nm = 21.738, 18.471, 12.007
  chord deviation = 0.644
field at 0.7 V: SiO2 7.00, HfO2 1.36 MV/cm
SiO2 field when qV = E*: 12.7 MV/cm
WKB best t_SiO2 at 1.4 V, HfO2 first: search 0.0945, formula 0.0945 nm
WKB G/area at 300 K, t_SiO2 0/0.4/1.0 nm = 6.44e-03, 9.50e-01, 1.78e+03 S/cm^2
  ln[G(1.0 nm)/G(0)] = 12.531
WKB G/area at 400 K, t_SiO2 0/0.4/1.0 nm = 7.08e-03, 1.01e+00, 1.85e+03 S/cm^2
  ln[G(1.0 nm)/G(0)] = 12.474
EOT 2.5 nm, 400 K: least WKB G at t_SiO2 = 0.825 nm
  G there = 2.4e-14, at 0 nm = 2.2e-11, at 2.5 nm = 9.6e-06 S/cm^2
optical permittivity SiO2, HfO2 = 2.1, 4.0
S with image force: HfO2 only 23.101, SiO2 only 9.450
trap-path weight equal to direct, 0.4 nm = 4.4e-05
all good
```
